# Comments on the temperature scaling and thermal adiabatic connection of the exchange-correlation free energy

**The statement under comment.** With $n_\gamma(\mathbf r)=\gamma^3 n(\gamma\mathbf r)$, temperature $T$ and coupling strength $\lambda$,

$$A_{xc}^{T,\lambda}[n]=\lambda^2A_{xc}^{T/\lambda^2}[n_{1/\lambda}],\qquad f_{xc}(r_s,\theta)=\frac1{r_s^2}\int_0^{r_s}r\,v(r,\theta)\,dr,\qquad s_{xc}=-\left(\frac{\partial f_{xc}}{\partial T}\right)_n .$$

The first relation holds for general densities, the other two for a uniform system. A missing coupling superscript means $\lambda=1$, and $\theta=T/T_F$.

## 1. On "the functional": what is minimised

Electrons and holes are treated as two distinguishable species of fermions with masses $m_e,m_h$ and charges $\mp e$, in a medium of relative permittivity $\varepsilon$. The symbol $n$ stands for the pair $(n_e,n_h)$. With $C=e^2/(4\pi\varepsilon_0\varepsilon)$, each pair of particles interacts through $\pm C/r$, positive for like charges. The sum of these terms is $\hat V$, and $\hat K$ is the kinetic energy. The functional is

$$F^{T,\lambda}[n]=\min_{\Gamma\to n}\mathrm{Tr}\,\Gamma\left(\hat K+\lambda\hat V+k_BT\ln\Gamma\right).$$

The search runs over density matrices that conserve both particle numbers and yield $n$. The entropy is $S=-k_B\mathrm{Tr}\,\Gamma\ln\Gamma$. Subtracting the non-interacting functional and the Hartree energy $U_H$ defines

$$A_{xc}^{T,\lambda}[n]=F^{T,\lambda}[n]-F^{T,0}[n]-\lambda U_H[n].$$

Three premises are used below:

- The minima are attained and finite.
- The uniform neutral system has a thermodynamic limit per electron-hole pair.
- In that limit the coupling integral of comment 3 may be taken per pair, and the derivative with respect to $T$ exists.

A single species in a rigid neutralising background obeys the same relations per electron, since the Hartree and background terms are removed from $v$.

## 2. On "by scaling": why the temperature changes

Replace each $M$-particle state in $\Gamma$ by

$$\Psi_\gamma(\mathbf r_1,\dots,\mathbf r_M)=\gamma^{3M/2}\,\Psi(\gamma\mathbf r_1,\dots,\gamma\mathbf r_M),$$

and keep its statistical weight. The prefactor preserves the norm. The new density matrix $\Gamma_\gamma$ yields $n_\gamma$, for both species at once. The map is invertible, so the matrices yielding $n$ and those yielding $n_\gamma$ correspond one to one.

Two derivatives in $\hat K$ give $\gamma^2$, and one inverse distance in $\hat V$ gives $\gamma$. The weights are unchanged, so the entropy is unchanged:

$$K\to\gamma^2K,\qquad V\to\gamma V,\qquad S\to S.$$

Taking out the factor $\gamma^2$,

$$F^{T,\lambda}[n_\gamma]=\min_{\Gamma\to n}\left(\gamma^2K+\lambda\gamma V-TS\right)=\gamma^2F^{T/\gamma^2,\,\lambda/\gamma}[n].$$

The entropy term carries no power of its own. The temperature has to absorb the factor $\gamma^{-2}$.

Now set $\gamma=\lambda$ and apply the relation to the density $n_{1/\lambda}$, for which $(n_{1/\lambda})_\lambda=n$:

$$F^{T,\lambda}[n]=\lambda^2F^{T/\lambda^2,1}[n_{1/\lambda}].$$

The two subtracted terms follow the same rule. At zero coupling, $F^{T,0}[n]=\lambda^2F^{T/\lambda^2,0}[n_{1/\lambda}]$. The Hartree energy obeys $U_H[n_{1/\lambda}]=U_H[n]/\lambda$, hence $\lambda U_H[n]=\lambda^2U_H[n_{1/\lambda}]$. Subtraction gives the first relation of the statement.

The minimising matrices are related by the same map. With $U_{xc}^{T,\lambda}[n]=\mathrm{Tr}\,\Gamma^{T,\lambda}\hat V-U_H[n]$, defined without a prefactor $\lambda$,

$$U_{xc}^{T,\lambda}[n]=\lambda\,U_{xc}^{T/\lambda^2}[n_{1/\lambda}].\tag{1}$$

One power of $\lambda$ stands here, against two in the free energy, because the coupling factor is not part of $U_{xc}$.

## 3. On "integrating over the coupling": the density matrix also varies

Fix $T$ and $n$, and write $V^\lambda=\mathrm{Tr}\,\Gamma^{T,\lambda}\hat V$. For $\lambda'>\lambda$, each minimiser is a permitted trial matrix for the other coupling strength:

$$F^{\lambda'}\le F^\lambda+(\lambda'-\lambda)V^\lambda,\qquad F^\lambda\le F^{\lambda'}-(\lambda'-\lambda)V^{\lambda'} .$$

Together these inequalities give

$$V^{\lambda'}\le\frac{F^{\lambda'}-F^\lambda}{\lambda'-\lambda}\le V^\lambda .$$

So $V^\lambda$ does not increase with $\lambda$. A monotonic function is continuous except at countably many points, and wherever $V^\lambda$ is continuous the bounds give $dF^\lambda/d\lambda=V^\lambda$. The same bounds make $F^\lambda$ Lipschitz continuous on $[0,1]$, because $V^\lambda$ lies between $V^1$ and $V^0$. Integration is therefore allowed:

$$A_{xc}^T[n]=\int_0^1U_{xc}^{T,\lambda}[n]\,d\lambda.\tag{2}$$

No derivative of $\Gamma^{T,\lambda}$ was needed. The density constraint is the same at both coupling strengths, which is what made each minimiser a valid trial matrix for the other. The monotonic decrease of the integrand also gives $A_{xc}^T\ge U_{xc}^T$.

## 4. On "for the uniform gas": why $\theta$ is fixed

Let both species have density $n$. Choose the electron mass $m=m_e$ as reference and hold $m_h/m_e$ fixed. The effective atomic units and the two state variables are

$$a^*=\frac{\hbar^2}{mC},\qquad E^*=\frac{\hbar^2}{m a^{*2}},\qquad r_s=\frac1{a^*}\left(\frac3{4\pi n}\right)^{1/3},\qquad k_BT_F=\frac{\hbar^2(3\pi^2n)^{2/3}}{2m}.$$

Let $v$ and $f_{xc}$ be the values of $U_{xc}^T$ and $A_{xc}^T$ per pair at full coupling.

In a box of side $L$, the density $n_{1/\lambda}$ has the same number of pairs in a box of side $\lambda L$. Its density is $n/\lambda^3$, so its radius parameter is $\lambda r_s$. Its Fermi temperature is $T_F/\lambda^2$. Equation (1) evaluates this system at temperature $T/\lambda^2$, and the ratio of the two temperatures is again $\theta$. Per pair, the integrand of (2) is therefore $\lambda\,v(\lambda r_s,\theta)$. With $r=\lambda r_s$,

$$f_{xc}(r_s,\theta)=\int_0^1\lambda\,v(\lambda r_s,\theta)\,d\lambda=\frac1{r_s^2}\int_0^{r_s}r\,v(r,\theta)\,dr.\tag{3}$$

Two different things are constant here. The physical path in $\lambda$ keeps $n$ and $T$. Its image among fully coupled systems keeps $\theta$, while density and temperature both change.

A power law shows the cost of confusing them. Suppose $v\propto -n^{1/2}T^{-1/2}$. At fixed $\theta$ one has $T\propto r^{-2}$, so $v\propto -r^{-1/2}$ and (3) gives $f_{xc}=\tfrac23v$. Holding $T$ fixed inside the integral would give $v\propto-r^{-3/2}$ and the false result $2v$, three times too large.

## 5. On "the entropy follows": which derivative

At fixed $n$, use the minimiser for $T$ as a trial matrix at $T'$. This gives $F^{T'}\le F^T-(T'-T)S^T$. Exchanging the temperatures gives the opposite bound, as in comment 3. Where the derivative exists, $\partial F^T/\partial T=-S^T$. The same holds without interaction, and $U_H[n]$ does not depend on $T$. Hence $-\partial A_{xc}^T/\partial T$ is the interacting entropy minus the non-interacting entropy at the same density.

For the uniform system, fixed $n$ means fixed $r_s$ and fixed $T_F$:

$$s_{xc}=-\frac1{T_F(r_s)}\left(\frac{\partial f_{xc}}{\partial\theta}\right)_{r_s}.\tag{4}$$

If the derivative is taken under the integral in (3), the prefactor remains $1/T_F(r_s)$, evaluated at the end point and not at the running variable $r$.

## 6. On "the kinetic part": a consistency check

Differentiating $r_s^2f_{xc}$ in (3) at fixed $\theta$ gives

$$v=2f_{xc}+r_s\left(\frac{\partial f_{xc}}{\partial r_s}\right)_\theta .$$

Since $\theta\propto Tr_s^2$, changing to fixed $T$ adds an entropy term:

$$v=2f_{xc}+r_s\left(\frac{\partial f_{xc}}{\partial r_s}\right)_T+2Ts_{xc}.$$

The kinetic part of $f_{xc}$ is $t_{xc}=f_{xc}+Ts_{xc}-v$. The pressure is $p_{xc}=n^2(\partial f_{xc}/\partial n)_T$, so $r_s(\partial f_{xc}/\partial r_s)_T=-3p_{xc}/n$. Substitution gives $3p_{xc}/n=2t_{xc}+v$, the virial theorem for Coulomb forces.

## 7. On "insert $v$": a model for the electron-hole plasma

The illustration takes isotropic parabolic bands, one for each species, spin one half, no spin polarisation and equal masses $m$. The interaction energy of the model has an exchange part and a static screening part.

**Notation.** Define $q$ by $\hbar^2q^2/2m=k_BT$, and let $\eta$ be the non-interacting chemical potential divided by $k_BT$. The Fermi integrals are

$$F_j(\eta)=\frac1{\Gamma(j+1)}\int_0^\infty\frac{t^j\,dt}{e^{t-\eta}+1}\quad(j>-1),\qquad \frac{dF_j}{d\eta}=F_{j-1},$$

and the derivative rule defines $F_{-3/2}$. Counting states gives $n=q^3F_{1/2}/(4\pi^{3/2})$ per species, or

$$F_{1/2}(\eta)=\frac4{3\sqrt\pi}\,\theta^{-3/2}.\tag{5}$$

**Exchange.** In the non-interacting state, exchange acts between particles of the same species and spin. With occupation $g(x)=1/(e^{x^2-\eta}+1)$ at wavevector $qx$, the Fock energy per volume and species is

$$-\int\!\!\int\frac{d^3k\,d^3k'}{(2\pi)^6}\frac{4\pi C}{|\mathbf k-\mathbf k'|^2}\,g\,g'=-\frac{Cq^4}{2\pi^3}J,$$

$$J(\eta)=\int_0^\infty\!\!\int_0^\infty xy\ln\left|\frac{x+y}{x-y}\right|g(x)g(y)\,dx\,dy .$$

The angular integrals have produced the logarithm. The double integral reduces to a single one. Let $G(x)=\int_0^\infty y\,g(y)\ln|(x+y)/(x-y)|\,dy$. Since $\partial g/\partial\eta=-g'(x)/(2x)$, an integration by parts with $G(0)=0$ gives

$$\frac{dJ}{d\eta}=-\int_0^\infty g'(x)G(x)\,dx=\int_0^\infty g(x)G'(x)\,dx .$$

Extending $y$ to the whole axis, where $g$ is even,

$$G'(x)=\mathrm P\!\int_{-\infty}^{\infty}\frac{y\,g(y)}{y-x}\,dy=\int_{-\infty}^{\infty}g(y)\,dy+x\,\mathrm P\!\int_{-\infty}^{\infty}\frac{g(y)}{y-x}\,dy .$$

Multiply by $g(x)$ and integrate over $x$, with the strip $|x-y|<\delta$ cut out and $\delta\to0$. Averaging over the exchange of $x$ and $y$ turns $x/(y-x)$ into $-\tfrac12$. Half of the first term's contribution is left, and $G'$ is even, so

$$\frac{dJ}{d\eta}=\frac14\left(\int_{-\infty}^{\infty}g\,dx\right)^2=\frac\pi4F_{-1/2}^2(\eta),\qquad J(\eta)=\frac\pi4\int_{-\infty}^\eta F_{-1/2}^2(t)\,dt .$$

The lower limit follows from $J\to0$ as $\eta\to-\infty$. Two species contribute, so the exchange part per pair is $v_x=-Cq^4J/(\pi^3n)$.

**Screening.** The model treats density fluctuations $\delta_e,\delta_h$ classically and uses their long-wavelength stiffness at all wavevectors $k$. With $\chi=\partial n/\partial\mu=q^3F_{-1/2}/(4\pi^{3/2}k_BT)$ per species, the difference $d=\delta_h-\delta_e$ has stiffness $1/(2\chi)+4\pi\lambda C/k^2$. Equipartition gives its spectrum

$$S_\lambda(k)=2\chi k_BT\,\frac{k^2}{k^2+\lambda\kappa^2},\qquad\kappa^2=8\pi C\chi .$$

The change of interaction energy per volume, relative to $\lambda=0$ and without the prefactor $\lambda$, is

$$\frac12\int\frac{d^3k}{(2\pi)^3}\frac{4\pi C}{k^2}\left(S_\lambda-S_0\right)=-\sqrt\lambda\,\frac{k_BT\kappa^3}{8\pi}.$$

At full coupling the screening part per pair is $v_s=-k_BT\kappa^3/(8\pi n)$.

**In scaled variables.** Put $b=(9\pi/4)^{1/3}$, so that $q=b\sqrt\theta/(r_sa^*)$. Then

$$v=-E^*\left(\frac{A(\theta)}{r_s}+\frac{B(\theta)}{\sqrt{r_s}}\right),\qquad A=\frac{3b}\pi\theta^2J,\qquad B=\frac{b^2\theta}{12}\left(\frac{4b\sqrt\theta\,F_{-1/2}}{\sqrt\pi}\right)^{3/2}.$$

Equation (3) gives

$$f_{xc}=-E^*\left(\frac{A}{r_s}+\frac{2B}{3\sqrt{r_s}}\right).\tag{6}$$

The direct integral over $\lambda$ at fixed $n$ and $T$ agrees: the exchange part is constant in $\lambda$, and the screening part varies as $\sqrt\lambda$, whose integral is $2/3$.

For the entropy, (5) gives $d\eta/d\theta=-3F_{1/2}/(2\theta F_{-1/2})$. Therefore

$$A'=\frac{3b\,\theta}{\pi}\left(2J-\frac{3\pi}8F_{1/2}F_{-1/2}\right),\qquad B'=\frac B\theta\left(\frac74-\frac94\frac{F_{1/2}F_{-3/2}}{F_{-1/2}^2}\right),$$

and (4) becomes

$$s_{xc}=\frac{E^*}{T_F}\left(\frac{A'}{r_s}+\frac{2B'}{3\sqrt{r_s}}\right).$$

## 8. On "in numbers": a plasma with the permittivity of silicon

Take 10²⁰ cm⁻³ electrons and as many holes, at a carrier temperature of 3000 K. The static dielectric constant of silicon is 11.7 at 300 K (compiled value, Ioffe Institute), and the model keeps it for the hot carriers. The common effective mass is an assumed 0.3 free-electron masses.

The scaled units are $a^*=$ 2.06 nm and $E^*=$ 59.6 meV. The Fermi temperature is 3040 K. The state point is $r_s=$ 0.648 and $\theta=$ 0.987, with $\eta=$ 0.0029.

| Quantity per pair | Exchange | Screening | Sum |
|---|---|---|---|
| $v$ (meV) | −32.3 | −94.6 | −127 |
| $f_{xc}$ (meV) | −32.3 | −63.0 | −95.4 |

The exchange entries agree because $v_x\propto1/r$ at fixed $\theta$. The screening entry is reduced by the factor $2/3$. The sums satisfy $f_{xc}\ge v$, as comment 3 requires.

The entropy is $s_{xc}=$ −0.107 $k_B$ per pair, so at this state point the model's interaction lowers the entropy at fixed density. It contributes $Ts_{xc}=$ −27.7 meV, and the kinetic part is $t_{xc}=$ 3.78 meV.

The screening part of $f_{xc}$ is larger in magnitude than the exchange part. The two terms therefore define a model and are not shown to be the start of a rapidly converging series in $\lambda$. Within that model, the exchange-correlation free energy of the plasma is **−95.4 meV per electron-hole pair**.